# Classical self-trapping of one electron on two sites: a program that tests the result

```python
"""
Result under test: one electron on two sites, coupled to a classical antisymmetric mode,
    H = -t (|1><2| + |2><1|) + g q (n1 - n2) + K q^2 / 2 ,
has its lowest energy at q = 0 if g^2 <= K t and at two distorted states if g^2 > K t.
Symbols: t hopping (eV), g coupling (eV/nm), K stiffness (eV/nm^2), q coordinate (nm),
G = g^2/K (eV), lam = G/t, p = n1 - n2, tilt = site energy 1 minus site energy 2 (eV).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar


def surfaces(q, t, g, K, tilt=0.0):
    """Total energies (two branches) and lower-branch p, by diagonalization."""
    q = np.atleast_1d(np.asarray(q, dtype=float))
    h = np.zeros((q.size, 2, 2))
    h[:, 0, 0] = g * q + tilt / 2
    h[:, 1, 1] = -h[:, 0, 0]
    h[:, 0, 1] = h[:, 1, 0] = -t
    w, v = np.linalg.eigh(h)
    return w + 0.5 * K * q[:, None]**2, v[:, 0, 0]**2 - v[:, 1, 0]**2


def find_minimum(energy, low, high):
    """Global minimum of a vectorized function: grid search, then refinement."""
    grid = np.linspace(low, high, 4001)
    best = grid[np.argmin(energy(grid))]
    step = grid[1] - grid[0]
    r = minimize_scalar(lambda x: energy(x)[0], method="bounded",
                        bounds=(best - step, best + step), options={"xatol": 1e-11})
    return r.x, r.fun


def curvature(q, t, g, K, h=2e-5):
    e = surfaces([q - h, q, q + h], t, g, K)[0][:, 0]
    return (e[0] - 2 * e[1] + e[2]) / h**2


# ---------------- example parameters (rough values for a trap pair in SiCOH) ----------
t, K, g = 0.1, 1000.0, 30.0
mass_u, distance, temperature = 20.0, 0.5, 378.0
disorder, field_use, field_break = 0.1, 1.0, 6.0        # eV, MV/cm, MV/cm
hbar = sc.hbar / sc.e                                   # eV s
kT = sc.k * temperature / sc.e                          # eV
mass = mass_u * sc.atomic_mass * 1e-18 / sc.e           # eV s^2 / nm^2
omega = np.sqrt(K / mass)
G = g**2 / K
lam = G / t

# ---------------- threshold: sign change of the numerical curvature at q = 0 ----------
g_threshold = brentq(lambda x: curvature(0.0, t, x, K), 2.0, 40.0)
assert abs(g_threshold / np.sqrt(K * t) - 1) < 1e-5

# at and below threshold q = 0 is the global minimum, and the mode softens
far = np.linspace(1e-4, 0.1, 2000)
for ratio in (0.5, 0.9, 1.0):
    gg = np.sqrt(ratio * K * t)
    assert np.all(surfaces(far, t, gg, K)[0][:, 0] > -t)
    assert abs(curvature(0.0, t, gg, K) - K * (1 - ratio)) < 1e-4 * K

# ---------------- distorted state above threshold ----------------
table = []
for ratio in (1.2, 2.0, lam):
    gg = np.sqrt(ratio * K * t)
    GG = gg**2 / K
    q_num, e_num = find_minimum(lambda x: surfaces(x, t, gg, K)[0][:, 0], 0.0, 0.1)
    both, p_num = surfaces(q_num, t, gg, K)
    barrier_num = surfaces(0.0, t, gg, K)[0][0, 0] - e_num
    assert abs(q_num / (np.sqrt(GG**2 - t**2) / gg) - 1) < 1e-5
    assert abs(e_num + GG / 2 + t**2 / (2 * GG)) < 1e-10
    assert abs(abs(p_num[0]) - np.sqrt(1 - 1 / ratio**2)) < 1e-5
    assert abs(q_num + gg * p_num[0] / K) < 1e-7
    assert abs(barrier_num - t * (ratio - 1)**2 / (2 * ratio)) < 1e-10
    assert abs(both[0, 1] - both[0, 0] - 2 * GG) < 1e-5
    assert abs(curvature(q_num, t, gg, K) - K * (1 - 1 / ratio**2)) < 1e-3 * K
    table.append((ratio, gg, q_num, abs(p_num[0]), barrier_num))
q0, e_min, p0, barrier = q_num, e_num, abs(p_num[0]), barrier_num
excitation = both[0, 1] - both[0, 0]

# ---------------- two local coordinates give the same physics plus a constant ---------
c_local = np.sqrt(2) * g


def local_energy(u):
    h = np.array([[c_local * u[0], -t], [-t, c_local * u[1]]])
    return 0.5 * K * (u[0]**2 + u[1]**2) + np.linalg.eigvalsh(h)[0]


local = minimize(local_energy, [-0.03, -0.005], method="Nelder-Mead",
                 options={"xatol": 1e-9, "fatol": 1e-13, "maxiter": 2000})
assert abs(local.fun - (e_min - G / 2)) < 1e-8


# ---------------- tilt at which the second well disappears, by counting minima --------
def count_minima(gg, tilt):
    e = surfaces(np.linspace(-0.1, 0.1, 20001), t, gg, K, tilt)[0][:, 0]
    return int(np.sum((e[1:-1] < e[:-2]) & (e[1:-1] < e[2:])))


for ratio in (3.0, lam):
    gg = np.sqrt(ratio * K * t)
    low, high = 0.0123 * t, 2 * ratio * t
    assert count_minima(gg, low) == 2 and count_minima(gg, high) == 1
    for _ in range(24):
        middle = (low + high) / 2
        if count_minima(gg, middle) == 2:
            low = middle
        else:
            high = middle
    predicted = 2 * ((ratio * t)**(2 / 3) - t**(2 / 3))**1.5
    assert abs(low / predicted - 1) < 1e-3
tilt_critical = low
tilt_use = field_use * 0.1 * distance                   # 1 MV/cm = 0.1 V/nm
tilt_break = field_break * 0.1 * distance

# ---------------- classical hop rate: flux integral against harmonic formula ----------
fine = np.linspace(0.0, 0.1, 20001)
weight = np.exp(-(surfaces(fine, t, g, K)[0][:, 0] - e_min) / kT)
well_integral = (weight.sum() - 0.5 * (weight[0] + weight[-1])) * (fine[1] - fine[0])
rate_flux = np.sqrt(kT / (2 * np.pi * mass)) * np.exp(-barrier / kT) / well_integral
omega_well = omega * np.sqrt(1 - 1 / lam**2)
rate_harmonic = omega_well / (2 * np.pi) * np.exp(-barrier / kT)
assert abs(rate_harmonic / rate_flux - 1) < 0.05

# ---------------- quantum mode on a grid (sinc basis) ----------------
n_grid = 141
x = np.linspace(-0.1, 0.1, n_grid)
dx = x[1] - x[0]
diff = np.subtract.outer(np.arange(n_grid), np.arange(n_grid))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2) * (-1.0)**np.abs(diff)
kinetic *= hbar**2 / (2 * mass * dx**2)


def quantum_states(tilt):
    base = kinetic + np.diag(0.5 * K * x**2)
    site = np.diag(g * x + tilt / 2)
    hop = -t * np.eye(n_grid)
    return np.linalg.eigh(np.block([[base + site, hop], [hop, base - site]]))


def ground_imbalance(vectors):
    return np.sum(vectors[:n_grid, 0]**2) - np.sum(vectors[n_grid:, 0]**2)


levels, states = quantum_states(0.0)
splitting = levels[1] - levels[0]
p_symmetric = ground_imbalance(states)
assert abs(p_symmetric) < 1e-3

# same splitting from oscillator states, one block for each parity
n_osc = 120
ladder = np.diag(np.sqrt(np.arange(1, n_osc)), 1)
length = np.sqrt(hbar / (2 * mass * omega))
number = np.arange(n_osc)
lowest = []
for parity in (1, -1):
    block = np.diag(hbar * omega * (number + 0.5) - parity * t * (-1.0)**number)
    lowest.append(np.linalg.eigvalsh(block + g * length * (ladder + ladder.T))[0])
assert abs(abs(lowest[1] - lowest[0]) / splitting - 1) < 1e-3
transfer_time = np.pi * hbar / splitting

# site-energy differences localize the quantum ground state
small_tilt = 1e-3
p_small = abs(ground_imbalance(quantum_states(small_tilt)[1]))
p_disorder_quantum = abs(ground_imbalance(quantum_states(disorder)[1]))
q_d, _ = find_minimum(lambda y: surfaces(y, t, g, K, disorder)[0][:, 0], -0.1, 0.1)
p_disorder = abs(surfaces(q_d, t, g, K, disorder)[1][0])
p_rigid = abs(surfaces(0.0, t, 0.0, K, disorder)[1][0])
assert splitting < 0.01 * small_tilt and p_small > 0.9
assert abs(p_disorder_quantum - p_disorder) < 0.05 and p_rigid < 0.6


# quantum over classical probability density at the barrier top
def top_ratio(thermal):
    occupation = np.exp(-(levels - levels[0]) / thermal)
    centre = n_grid // 2
    density = states[centre]**2 + states[centre + n_grid]**2
    quantum = np.sum(occupation * density) / occupation.sum() / dx
    y = np.linspace(-0.1, 0.1, 8001)
    boltzmann = np.exp(-(surfaces(y, t, g, K)[0] - e_min) / thermal).sum(axis=1)
    return quantum / (boltzmann[4000] / (boltzmann.sum() * (y[1] - y[0])))


assert abs(top_ratio(10 * kT) - 1) < 0.05               # classical limit when hot
enhancement = top_ratio(kT)

# ---------------- Landau-Zener passage at the thermal crossing speed ----------------
speed = np.sqrt(np.pi * kT / (2 * mass))                # flux-weighted mean, nm/s
sweep = hbar * 2 * g * speed / t**2                     # in units with t = hbar = 1
adiabatic = 1 - np.exp(-2 * np.pi / sweep)


def lower_state(s):
    return np.linalg.eigh(np.array([[sweep * s / 2, -1.0], [-1.0, -sweep * s / 2]]))[1][:, 0]


def schroedinger(s, a):
    return [-1j * (sweep * s / 2 * a[0] - a[1]), -1j * (-a[0] - sweep * s / 2 * a[1])]


s_end = 40.0
run = solve_ivp(schroedinger, (-s_end, s_end), lower_state(-s_end).astype(complex),
                method="DOP853", rtol=1e-8, atol=1e-10)
assert abs(abs(lower_state(s_end) @ run.y[:, -1])**2 - adiabatic) < 5e-3

# ---------------- quartic stiffening: 10 % more elastic energy at q0 ----------------
stiffening = 0.10
_, e_stiff = find_minimum(lambda y: surfaces(y, t, g, K)[0][:, 0]
                          + stiffening * 0.5 * K * np.asarray(y)**4 / q0**2, 0.0, 0.1)
barrier_stiff = -t - e_stiff
assert 0 < barrier_stiff < barrier

# ---------------- printed numbers ----------------
print(f"hopping t = {t:.3f} eV")
print(f"stiffness K = {K:.0f} eV/nm^2")
print(f"coupling g = {g:.1f} eV/nm")
print(f"mode mass = {mass_u:.0f} u")
print(f"site distance = {distance:.2f} nm")
print(f"temperature = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"threshold coupling (numerical root) = {g_threshold:.4f} eV/nm")
print(f"G = g^2/K = {G:.3f} eV")
print(f"lambda = g^2/(K t) = {lam:.3f}")
print(f"curvature at q=0 = {curvature(0.0, t, g, K):.0f} eV/nm^2")
print(f"curvature at minimum = {curvature(q0, t, g, K):.1f} eV/nm^2")
print(f"distortion q0 = {q0:.5f} nm")
print(f"population difference |p| = {p0:.4f}")
print(f"population of favoured site = {(1 + p0) / 2:.4f}")
print(f"energy at q=0 = {-t:.4f} eV, at minimum = {e_min:.4f} eV")
print(f"barrier B = {barrier:.4f} eV = {barrier * sc.e / sc.k:.0f} K")
print(f"vertical excitation at minimum = {excitation:.4f} eV")
print("table: lambda, g (eV/nm), q0 (nm), |p|, barrier (eV)")
for row in table:
    print(f"  {row[0]:.2f}  {row[1]:.3f}  {row[2]:.5f}  {row[3]:.4f}  {row[4]:.5f}")
print(f"energy with two local coordinates = {local.fun:.4f} eV")
print(f"critical tilt = {tilt_critical:.4f} eV")
print(f"critical field along pair = {tilt_critical / distance * 10:.1f} MV/cm")
print(f"tilt at {field_use:.0f} MV/cm = {tilt_use:.3f} eV")
print(f"tilt at {field_break:.0f} MV/cm (rough breakdown) = {tilt_break:.3f} eV")
print(f"disorder tilt = {disorder:.3f} eV")
print(f"|p| with disorder, rigid sites = {p_rigid:.4f}")
print(f"|p| with disorder, classical mode = {p_disorder:.4f}")
print(f"|p| with disorder, quantum mode = {p_disorder_quantum:.4f}")
print(f"mode quantum hbar*omega = {hbar * omega * 1e3:.2f} meV")
print(f"barrier / kT = {barrier / kT:.2f}")
print(f"hop rate, harmonic formula = {rate_harmonic:.3e} 1/s")
print(f"hop rate, flux integral = {rate_flux:.3e} 1/s")
print(f"mean time between hops = {1e9 / rate_flux:.3g} ns")
print(f"tunnel splitting = {splitting:.3e} eV")
print(f"coherent transfer time = {transfer_time * 1e9:.3g} ns")
print(f"|p| of symmetric quantum ground state below 0.001: {abs(p_symmetric) < 1e-3}")
print(f"|p| of quantum ground state at tilt {small_tilt * 1e3:.0f} meV = {p_small:.4f}")
print(f"quantum/classical density at barrier top = {enhancement:.2f}")
print(f"mean crossing speed = {speed * 1e-9:.0f} m/s")
print(f"adiabatic passage probability = {adiabatic:.3f}")
print(f"barrier with {100 * stiffening:.0f} % quartic stiffening = {barrier_stiff:.4f} eV")
print("verified")
```

Output:

```
hopping t = 0.100 eV
stiffness K = 1000 eV/nm^2
coupling g = 30.0 eV/nm
mode mass = 20 u
site distance = 0.50 nm
temperature = 378 K, kT = 0.0326 eV
threshold coupling (numerical root) = 10.0000 eV/nm
G = g^2/K = 0.900 eV
lambda = g^2/(K t) = 9.000
curvature at q=0 = -8000 eV/nm^2
curvature at minimum = 987.7 eV/nm^2
distortion q0 = 0.02981 nm
population difference |p| = 0.9938
population of favoured site = 0.9969
energy at q=0 = -0.1000 eV, at minimum = -0.4556 eV
barrier B = 0.3556 eV = 4126 K
vertical excitation at minimum = 1.8000 eV
table: lambda, g (eV/nm), q0 (nm), |p|, barrier (eV)
  1.20  10.954  0.00606  0.5528  0.00167
  2.00  14.142  0.01225  0.8660  0.02500
  9.00  30.000  0.02981  0.9938  0.35556
energy with two local coordinates = -0.9056 eV
critical tilt = 1.2136 eV
critical field along pair = 24.3 MV/cm
tilt at 1 MV/cm = 0.050 eV
tilt at 6 MV/cm (rough breakdown) = 0.300 eV
disorder tilt = 0.100 eV
|p| with disorder, rigid sites = 0.4472
|p| with disorder, classical mode = 0.9944
|p| with disorder, quantum mode = 0.9940
mode quantum hbar*omega = 45.72 meV
barrier / kT = 10.92
hop rate, harmonic formula = 1.997e+08 1/s
hop rate, flux integral = 1.995e+08 1/s
mean time between hops = 5.01 ns
tunnel splitting = 9.343e-10 eV
coherent transfer time = 2.21e+03 ns
|p| of symmetric quantum ground state below 0.001: True
|p| of quantum ground state at tilt 1 meV = 0.9933
quantum/classical density at barrier top = 2.54
mean crossing speed = 497 m/s
adiabatic passage probability = 0.959
barrier with 10 % quartic stiffening = 0.3227 eV
verified
```
